# Two-Flux Reflection of a Channel by a Long Top Contact: test program

```python
"""Reflection of a 2D channel by a long top contact.

Result under test: R = 1 + a - sqrt(a^2 + 2a), a = lam/lam_m.
lam   : backscattering length (reversal probability per length = 1/lam)
lam_m : metal-escape length (escape probability per length = 1/lam_m)
R     : backward/forward flux at the contact edge, both measured from
        their value in equilibrium with the metal.
G_Q   : ballistic conductance per width; rho_s : sheet resistance;
rho_c : contact resistivity; R_c : contact resistance times width.
"""
import numpy as np
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import e as q, h, hbar, k as kB, m_e


def reflection(a):
    return 1 + a - np.sqrt(a * a + 2 * a)


def transfer_length(lam, lam_m):
    return 1 / np.sqrt(1 / lam_m**2 + 2 / (lam * lam_m))


def finite_reflection(lam, lam_m, length, r_end):
    R = reflection(lam / lam_m)
    c = (np.exp(-2 * length / transfer_length(lam, lam_m))
         * (r_end - R) / (1 - r_end * R))
    return (R + c) / (1 + c * R)


def solve_fluxes(back_rate, escape_rate, length, r_end, metal, steps=6000):
    """Trapezoidal boundary-value solution; incoming forward flux is 1."""
    s, w = back_rate, escape_rate
    step = length / steps
    M = np.array([[-(s + w), s], [-s, s + w]])
    one = np.eye(2)
    inner = (sparse.kron(sparse.eye(steps, steps + 1, k=1), one / step - M / 2)
             + sparse.kron(sparse.eye(steps, steps + 1), -one / step - M / 2))
    ends = sparse.lil_matrix((2, 2 * steps + 2))
    ends[0, 0] = 1
    ends[1, 2 * steps] = -r_end
    ends[1, 2 * steps + 1] = 1
    source = np.tile([w * metal, -w * metal], steps)
    rhs = np.concatenate([source, [1, metal * (1 - r_end)]])
    y = spsolve(sparse.vstack([inner, ends]).tocsc(), rhs)
    return y[0::2], y[1::2]


# ---- boundary-value tests, metal emission included --------------------
metal_flux = 0.4
numeric_R = {}
for a in (0.001, 0.01, 0.1, 1.0, 10.0, 50.0):
    lam, lam_m = 1.0, 1 / a
    LT = transfer_length(lam, lam_m)
    F, B = solve_fluxes(1 / lam, 1 / lam_m, 12 * LT, 1.0, metal_flux)
    f, b = F - metal_flux, B - metal_flux
    numeric_R[a] = b[0] / f[0]
    assert abs(numeric_R[a] - reflection(a)) < 1e-7
    current = f - b
    assert abs(current[500] / current[0] - np.exp(-1)) < 1e-4
    # resistance with G_Q = 1: mean edge potential over current
    Rc_numeric = 0.5 * (f[0] + b[0]) / current[0]
    assert abs(Rc_numeric / np.sqrt(lam_m / (2 * lam) + 0.25) - 1) < 1e-6
    for r_end in (0.0, 1.0):
        F, B = solve_fluxes(1 / lam, 1 / lam_m, 0.7 * LT, r_end, metal_flux)
        short = (B[0] - metal_flux) / (F[0] - metal_flux)
        assert abs(short - finite_reflection(lam, lam_m, 0.7 * LT, r_end)) < 1e-5
assert abs(numeric_R[0.001] - (1 - np.sqrt(0.002))) < 0.0012
assert abs(100 * numeric_R[50.0] - 1) < 0.03
# a slab without escape transmits lam/(lam + L)
F, B = solve_fluxes(1.0, 0.0, 2.5, 0.0, 0.0)
assert abs(F[-1] - 1 / 3.5) < 1e-6

# ---- random walks -----------------------------------------------------
rng = np.random.default_rng(7)


def walk_reflection(a, angular, count=400000):
    """Fraction of walkers that return to x < 0; lam = 1, speed = 1."""
    if angular:      # isotropic scattering in the plane
        scatter, escape = np.pi / 2, 2 * a / np.pi
        direction = np.sqrt(1 - rng.random(count)**2)
    else:            # every scattering reverses the walker
        scatter, escape = 1.0, a
        direction = np.ones(count)
    total = scatter + escape
    x = np.zeros(count)
    returned = 0
    while x.size:
        x = x + direction * rng.exponential(1 / total, x.size)
        inside = x > 0
        returned += np.count_nonzero(~inside)
        stay = inside & (rng.random(x.size) < scatter / total)
        x, direction = x[stay], direction[stay]
        if angular:
            direction = np.cos(2 * np.pi * rng.random(x.size))
        else:
            direction = -direction
    return returned / count


def five_sigma(p, count=400000):
    return 5 * np.sqrt(p * (1 - p) / count)


for a in (0.3, 2.0):
    assert abs(walk_reflection(a, False) - reflection(a)) < five_sigma(reflection(a))


def angular_reflection(a, nodes=40):
    """Half-space Boltzmann solution with isotropic in-plane scattering."""
    scatter, escape = np.pi / 2, 2 * a / np.pi
    albedo = scatter / (scatter + escape)
    t, wt = np.polynomial.legendre.leggauss(nodes)
    cosine = np.cos(np.pi * (t + 1) / 4)
    mu = np.concatenate([cosine, -cosine])
    weight = np.concatenate([wt, wt]) / 4
    A = (-np.eye(2 * nodes) + albedo * weight[None, :]) / mu[:, None]
    values, vectors = np.linalg.eig(A)
    decaying = vectors[:, values.real < 0]
    assert decaying.shape[1] == nodes
    coeff = np.linalg.solve(decaying[:nodes], np.ones(nodes))
    outgoing = (decaying[nodes:] @ coeff).real
    return np.sum(wt * cosine * outgoing) / np.sum(wt * cosine)


# ---- worked example: thin InGaAs well, rough typical values -----------
mass_ratio, gap_eV = 0.042, 0.74
mass = mass_ratio * m_e
density = 2e12 * 1e4          # 1/m^2
mobility = 3000e-4            # m^2/Vs
rho_c = 5e-8 * 1e-4           # ohm m^2
contact_length = 300e-9
short_length = 50e-9
well_width = 10e-9
temperature = 300.0


def band_averages(T, alpha):
    """Fermi level (eV), G_Q (S/m), thermal density of states (1/J m^2)."""
    kT = kB * T / q

    def wave(E):
        return np.sqrt(2 * mass * q * E * (1 + alpha * E)) / hbar

    def average(func, EF):
        low, high = max(0.0, EF - 40 * kT), EF + 40 * kT
        return quad(lambda E: func(E) / (4 * kT * np.cosh((E - EF) / (2 * kT))**2),
                    low, high, points=[EF], limit=200)[0]

    EF = brentq(lambda x: average(lambda E: wave(E)**2 / (2 * np.pi), x)
                / density - 1, 0.02, 0.4)
    G = 2 * q * q / h * average(lambda E: wave(E) / np.pi, EF)
    dos = average(lambda E: mass / (np.pi * hbar**2) * (1 + 2 * alpha * E), EF)
    return EF, G, dos


kT_eV = kB * temperature / q
EF, G_Q, dos = band_averages(temperature, 0.0)
# closed form of the 2D density checks the thermal quadrature
closed_density = (mass / (np.pi * hbar**2) * kB * temperature
                  * np.log1p(np.exp(EF / kT_eV)))
assert abs(closed_density / density - 1) < 1e-6

sigma = q * density * mobility
rho_s = 1 / sigma
lam = sigma / G_Q
lam_m = 2 * G_Q * rho_c
a = lam / lam_m
R = reflection(a)
LT = transfer_length(lam, lam_m)
Rc = (1 + R) / (2 * G_Q * (1 - R))
Rc_line = np.sqrt(rho_s * rho_c)
LT_line = np.sqrt(rho_c / rho_s)
R_long = finite_reflection(lam, lam_m, contact_length, 1.0)
R_short = finite_reflection(lam, lam_m, short_length, 1.0)
Rc_short = (1 + R_short) / (2 * G_Q * (1 - R_short))
F, B = solve_fluxes(1 / lam, 1 / lam_m, contact_length, 1.0, metal_flux)
f0, b0 = F[0] - metal_flux, B[0] - metal_flux
assert abs(b0 / f0 - R_long) < 1e-5
assert abs((f0 + b0) / (2 * G_Q * (f0 - b0)) / Rc - 1) < 1e-3

# mode counting against Drude and density-of-states lengths, cold limit
EF_cold, G_cold, dos_cold = band_averages(5.0, 0.0)
speed = hbar * np.sqrt(2 * np.pi * density) / mass
tau = mobility * mass / q
tau_m_cold = q * q * dos_cold * rho_c
assert abs(sigma / G_cold / (np.pi / 2 * speed * tau) - 1) < 1e-3
assert abs(2 * G_cold * rho_c / (2 / np.pi * speed * tau_m_cold) - 1) < 1e-3

# ---- sizes of neglected effects ---------------------------------------
R_angle = angular_reflection(a)
assert abs(R_angle - angular_reflection(a, 60)) < 1e-4
assert abs(walk_reflection(a, True) - R_angle) < five_sigma(R_angle)
R_cold = reflection(sigma / (2 * G_cold**2 * rho_c))
tau_m = q * q * dos * rho_c
R_energy = reflection(np.pi**2 / 4 * tau / tau_m)
alpha = (1 - mass_ratio)**2 / gap_eV
EF_np, G_np, dos_np = band_averages(temperature, alpha)
R_np = reflection(sigma / (2 * G_np**2 * rho_c))
spacing = 3 * h * h / (8 * mass * well_width**2) / q
second = (mass / (np.pi * hbar**2) * kB * temperature
          * np.log1p(np.exp((EF - spacing) / kT_eV)) / density)
metal_sheet = 2.0             # ohm per square, rough thin-film value
drive = 100.0                 # A/m, equal to 0.1 mA/um
density_ratio = 0.8           # density under metal / density outside
blocked = 1 - quad(np.cos, 0, np.arcsin(np.sqrt(density_ratio)))[0]

for value in (0.01, 0.1, 1.0, 10.0):
    print(f"a = {value:g}: R formula {reflection(value):.5f}, "
          f"R numerical {numeric_R[value]:.5f}")
print(f"effective mass = {mass_ratio} m_e; gap = {gap_eV} eV")
print(f"temperature = {temperature:.0f} K; kT = {kT_eV*1e3:.2f} meV")
print(f"electron density = {density*1e-4:.2e} cm^-2")
print(f"mobility = {mobility*1e4:.0f} cm^2/Vs")
print(f"contact resistivity = {rho_c*1e4:.1e} ohm cm^2")
print(f"Fermi level above subband edge = {EF*1e3:.1f} meV")
print(f"ballistic conductance G_Q = {G_Q*1e-3:.3f} mS/um")
print(f"1/G_Q = {1e6/G_Q:.1f} ohm um")
print(f"sheet resistance = {rho_s:.0f} ohm per square")
print(f"backscattering length = {lam*1e9:.1f} nm")
print(f"metal-escape length = {lam_m*1e9:.1f} nm")
print(f"a = {a:.3f}")
print(f"R = {R:.4f}; rejected root = {1/R:.3f}")
print(f"transfer length = {LT*1e9:.1f} nm")
print(f"transmission-line transfer length = {LT_line*1e9:.1f} nm")
print(f"contact resistance R_c = {Rc*1e6:.1f} ohm um")
print(f"transmission-line part = {Rc_line*1e6:.1f} ohm um")
print(f"ballistic part 1/(2 G_Q) = {0.5e6/G_Q:.1f} ohm um")
print(f"reservoir-to-metal 1/(G_Q(1-R)) = {1e6/(G_Q*(1-R)):.1f} ohm um")
print(f"closed end, L = {contact_length*1e9:.0f} nm: R_L - R = {R_long-R:.2e}")
print(f"closed end, L = {short_length*1e9:.0f} nm: R_L = {R_short:.4f}, "
      f"R_c = {Rc_short*1e6:.1f} ohm um")
print("Neglected effects:")
print(f"angle-resolved R = {R_angle:.4f}")
print(f"angle-resolved reservoir-to-metal = "
      f"{1e6/(G_Q*(1-R_angle)):.1f} ohm um")
print(f"R with zero-temperature G_Q = {R_cold:.4f}")
print(f"R with energy-independent times = {R_energy:.4f}")
print(f"nonparabolicity = {alpha:.2f} 1/eV; R with it = {R_np:.4f}")
print(f"well width = {well_width*1e9:.0f} nm; "
      f"hard-wall subband spacing = {spacing*1e3:.0f} meV")
print(f"hard-wall second-subband density / total = {second:.1e}")
print(f"scattering time = {tau*1e15:.1f} fs; escape time = {tau_m*1e15:.1f} fs")
print(f"broadening hbar/tau = {hbar/tau/q*1e3:.1f} meV; "
      f"hbar/tau_m = {hbar/tau_m/q*1e3:.1f} meV")
print(f"k_F times mean free path = "
      f"{np.sqrt(2*np.pi*density)*speed*tau:.1f}")
print(f"metal sheet = {metal_sheet:.1f} ohm per square; "
      f"ratio to channel = {metal_sheet/rho_s:.1e}")
print(f"drop across R_c at {drive*1e-3:.1f} mA/um = {drive*Rc*1e3:.1f} mV")
print(f"density ratio under/outside {density_ratio}: "
      f"low-temperature flux blocked at edge = {blocked:.3f}")
print("tests ok")
```

Running it gives:

```
a = 0.01: R formula 0.86823, R numerical 0.86823
a = 0.1: R formula 0.64174, R numerical 0.64174
a = 1: R formula 0.26795, R numerical 0.26795
a = 10: R formula 0.04555, R numerical 0.04555
effective mass = 0.042 m_e; gap = 0.74 eV
temperature = 300 K; kT = 25.85 meV
electron density = 2.00e+12 cm^-2
mobility = 3000 cm^2/Vs
contact resistivity = 5.0e-08 ohm cm^2
Fermi level above subband edge = 113.7 meV
ballistic conductance G_Q = 8.503 mS/um
1/G_Q = 117.6 ohm um
sheet resistance = 1040 ohm per square
backscattering length = 113.0 nm
metal-escape length = 85.0 nm
a = 1.329
R = 0.2256; rejected root = 4.433
transfer length = 53.7 nm
transmission-line transfer length = 69.3 nm
contact resistance R_c = 93.1 ohm um
transmission-line part = 72.1 ohm um
ballistic part 1/(2 G_Q) = 58.8 ohm um
reservoir-to-metal 1/(G_Q(1-R)) = 151.9 ohm um
closed end, L = 300 nm: R_L - R = 1.34e-05
closed end, L = 50 nm: R_L = 0.3682, R_c = 127.3 ohm um
Neglected effects:
angle-resolved R = 0.2313
angle-resolved reservoir-to-metal = 153.0 ohm um
R with zero-temperature G_Q = 0.2335
R with energy-independent times = 0.2318
nonparabolicity = 1.24 1/eV; R with it = 0.2213
well width = 10 nm; hard-wall subband spacing = 269 meV
hard-wall second-subband density / total = 5.7e-04
scattering time = 71.6 fs; escape time = 138.8 fs
broadening hbar/tau = 9.2 meV; hbar/tau_m = 4.7 meV
k_F times mean free path = 24.8
metal sheet = 2.0 ohm per square; ratio to channel = 1.9e-03
drop across R_c at 0.1 mA/um = 9.3 mV
density ratio under/outside 0.8: low-temperature flux blocked at edge = 0.106
tests ok
```
